**Error laws of Nth-order downfolding**

The program downfolds a Hermitian matrix $H$ onto active orbitals using energy-dependent Löwdin orbitals at mesh energies $E_0,\dots,E_N$. With $q(E)=\prod_i(E-E_i)$, an eigenvector of energy $E$, active part $v$ and passive part $u$ differs from its downfolded form $\chi v$ by $q(E)\,[q(H)_{PP}]^{-1}u$ in the passive space. For an eight-orbital complex matrix with two active orbitals, the program asserts this identity, the eigenvalue-error formula and its bound, and the construction of the model matrices from the active resolvent block and its derivative. It also asserts that a mesh point placed on an eigenvalue reproduces the solution but not the whole matrix of Löwdin orbitals. As the mesh shrinks onto an eigenvalue, the observed powers for $N=0,1,2$ are 1.01, 2.00, 3.04 for the wavefunction and 2.11, 3.98, 6.13 for the eigenvalue, near the expected $N+1$ and $2(N+1)$. For a three-orbital chain with one active orbital, the largest eigenvalue error over 64 $k$ points falls from $2.8\times10^{-2}$ eV at $N=0$ to $5.8\times10^{-6}$ eV at $N=2$. The output also lists the hoppings of the resulting one-band models beside those of the full band.

## Program and output

```python
"""Nth-order downfolding of a Hermitian H onto active orbitals A (passive: P).

Result under test: with mesh E_0..E_N and q(z) = prod_i (z - E_i), the orbitals
    chi = sum_i phi(E_i) L_i,   phi(E) = |A> + |P> (E - H_PP)^-1 H_PA,
satisfy, for every eigenvector psi = (v, u) of H with eigenvalue E,
    psi - chi v = q(E) eta,     eta = |P> [q(H)_PP]^-1 u,
and the variational eigenvalue of chi differs from E by order q(E)^2.
G(E) is the active block of the resolvent; L_i are weights built from G(E_i).
Energies are in eV in the chain example, in arbitrary units in the test matrix.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq

inv, norm, solve = np.linalg.inv, np.linalg.norm, np.linalg.solve


def lowdin(H, na, E):
    """Energy-dependent orbitals phi(E) as columns, and G(E), by elimination."""
    n = len(H)
    passive = solve(E * np.eye(n - na) - H[na:, na:], H[na:, :na])
    phi = np.vstack([np.eye(na), passive])
    G = inv(E * np.eye(na) - H[:na, :na] - H[:na, na:] @ passive)
    return phi, G


def chi_from_definition(H, na, mesh):
    """Weighted sum of the energy-dependent orbitals over the mesh."""
    numerator, D = 0, 0
    for i, Ei in enumerate(mesh):
        phi, G = lowdin(H, na, Ei)
        w = 1 / np.prod([Ei - Ej for j, Ej in enumerate(mesh) if j != i])
        numerator = numerator + w * phi @ G
        D = D + w * G
    return numerator @ inv(D), D


def q_matrix(H, mesh):
    out = np.eye(len(H))
    for Ei in mesh:
        out = out @ (H - Ei * np.eye(len(H)))
    return out


def q_number(E, mesh):
    return float(np.prod([E - Ei for Ei in mesh]))


def chi_from_q(H, na, mesh):
    """Elimination of the passive orbitals from q(H) at zero energy."""
    q = q_matrix(H, mesh)
    return np.vstack([np.eye(na), -solve(q[na:, na:], q[na:, :na])])


def variational(H, chi):
    S = chi.conj().T @ chi
    h = chi.conj().T @ H @ chi
    eps, C = eigh((h + h.conj().T) / 2, (S + S.conj().T) / 2)
    return eps, C, S, h


def divided_difference(nodes, value, slope):
    """Newton table; a node may occur twice if the two copies are adjacent."""
    table = [value(z) for z in nodes]
    for m in range(1, len(nodes)):
        table = [slope(nodes[i]) if nodes[i + m] == nodes[i]
                 else (table[i + 1] - table[i]) / (nodes[i + m] - nodes[i])
                 for i in range(len(nodes) - m)]
    return table[0]


# ---------- general tests: complex matrix, two active orbitals ----------
rng = np.random.default_rng(7)
na, n = 2, 8
B = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
B = 0.4 * (B + B.conj().T) / 2
np.fill_diagonal(B, 0)
H = np.diag([-0.6, 0.6, -7.0, 3.5, 4.5, 5.5, 6.5, 7.5]) + B
levels, vectors = eigh(H)
active_states = (1, 2)          # one passive level lies below them


def G_value(E):
    return lowdin(H, na, E)[1]


def G_slope(E):
    phi, G = lowdin(H, na, E)
    return -G @ phi.conj().T @ phi @ G


# resolvent identity and energy derivative of G
E_try = 0.11
phi, G = lowdin(H, na, E_try)
resolvent = inv(E_try * np.eye(n) - H)
assert np.allclose(phi @ G, resolvent[:, :na], atol=1e-10)
step = 1e-4
numeric = (G_value(E_try + step) - G_value(E_try - step)) / (2 * step)
assert norm(numeric - G_slope(E_try)) < 1e-4 * norm(numeric)

all_points = (-0.3, 0.2, 0.9, -1.1)
for N in range(4):
    mesh = all_points[:N + 1]
    chi, D = chi_from_definition(H, na, mesh)
    qH = q_matrix(H, mesh)
    K = inv(qH)[:na, :na]
    assert np.allclose(D, -K, rtol=1e-8, atol=1e-9)
    assert np.allclose(chi, chi_from_q(H, na, mesh), atol=1e-9)
    det_pp = np.linalg.det(qH[na:, na:])
    det_prod = np.linalg.det(qH) * np.linalg.det(K)
    assert abs(det_pp - det_prod) < 1e-7 * abs(det_pp)

    # overlap and Hamiltonian from G and its derivative on the mesh only
    eps, C, S, h = variational(H, chi)
    doubled = [z for z in mesh for _ in range(2)]
    Di = inv(D)
    S_G = -Di @ divided_difference(doubled, G_value, G_slope) @ Di
    h_G = -Di @ divided_difference(doubled[:-1], G_value, G_slope) @ Di
    assert np.allclose(S_G, S, atol=1e-7)
    assert np.allclose(h_G, h - mesh[-1] * S, atol=1e-7)

    for s in active_states:
        E, psi = levels[s], vectors[:, s]
        v, u = psi[:na], psi[na:]
        q = q_number(E, mesh)
        eta = np.concatenate([np.zeros(na), solve(qH[na:, na:], u)])
        assert norm(psi - chi @ v - q * eta) < 1e-9
        # exact eigenvalue error and its bound
        HE = H - E * np.eye(n)
        r = chi.conj().T @ HE @ eta
        k0 = int(np.argmin(abs(eps - E)))
        others = [k for k in range(na) if k != k0]
        quad = (eta.conj() @ HE @ eta).real
        mixing = sum(abs(C[:, k].conj() @ r)**2 / (eps[k] - E) for k in others)
        weight = abs(C[:, k0].conj() @ S @ v)**2
        error = eps[k0] - E
        assert abs(error - q**2 * (quad - mixing) / weight) < 1e-11
        gap = min(abs(eps[k] - E) for k in others)
        rho2 = (r.conj() @ solve(S, r)).real
        denominator = (v.conj() @ S @ v).real - q**2 * rho2 / gap**2
        assert denominator > 0
        bound = q**2 * (abs(quad) + rho2 / gap) / denominator
        assert abs(error) <= bound + 1e-12

# off-eigenvalue difference between phi(E) and chi, for two mesh points
mesh = (-0.3, 0.2)
qH = q_matrix(H, mesh)
chi = chi_from_definition(H, na, mesh)[0]
for E in (-0.3, 0.2, 0.75):
    phi, G = lowdin(H, na, E)
    Q = (qH - q_number(E, mesh) * np.eye(n)) @ inv(H - E * np.eye(n))
    rhs = solve(qH[na:, na:],
                q_number(E, mesh) * phi[na:] - Q[na:, :na] @ inv(G))
    assert np.allclose(phi[na:] - chi[na:], rhs, atol=1e-9)

# a mesh point placed on an eigenvalue: the solution is hit, the matrix is not
E, psi = levels[1], vectors[:, 1]
chi = chi_from_q(H, na, (E, 0.2))
passive = solve(E * np.eye(n - na) - H[na:, na:], H[na:, :na])
miss_solution = norm((passive - chi[na:]) @ psi[:na])
miss_matrix = norm(passive - chi[na:])
assert norm(psi - chi @ psi[:na]) < 1e-11
assert miss_solution < 1e-11 and miss_matrix > 1e-3

# powers of the errors when the mesh shrinks onto an eigenvalue
print("Test matrix: 8 orbitals, 2 active, arbitrary energy units")
print(f"mesh point on eigenvalue, N=1: |phi-chi| = {miss_matrix:.4f}")
print(f"  same difference acting on the solution < 1e-11: "
      f"{miss_solution < 1e-11}")
offsets = (1.0, -1.2, 1.5)
for N in range(3):
    wave, energy = [], []
    for size in (0.2, 0.1):
        mesh = [E + size * t for t in offsets[:N + 1]]
        chi = chi_from_q(H, na, mesh)
        wave.append(norm(psi - chi @ psi[:na]))
        eps = variational(H, chi)[0]
        energy.append(np.min(abs(eps - E)))
    p_wave = np.log2(wave[0] / wave[1])
    p_energy = np.log2(energy[0] / energy[1])
    print(f"N={N}: power of mesh size, wavefunction {p_wave:.2f}, "
          f"eigenvalue {p_energy:.2f}")
    assert abs(p_wave - (N + 1)) < 0.3
    assert abs(p_energy - 2 * (N + 1)) < 0.4

# ---------- worked example: chain, one active orbital per site ----------
e_a, e_s, e_p = 0.0, 5.0, -4.0
t_as, t_ap, t_ss, t_pp, t_sp = 1.0, 1.0, -0.5, 0.5, 0.5


def chain(k):
    """Order: active a, even bond orbital s, odd bond orbital p (phase i)."""
    a_s, a_p = 2 * t_as * np.cos(k / 2), 2 * t_ap * np.sin(k / 2)
    s_p = 2 * t_sp * np.sin(k)
    return np.array([[e_a, a_s, a_p],
                     [a_s, e_s + 2 * t_ss * np.cos(k), s_p],
                     [a_p, s_p, e_p + 2 * t_pp * np.cos(k)]])


def band(k):
    return eigh(chain(k), eigvals_only=True)[1]


def downfold(k, mesh):
    """Exact energy, q(E), wavefunction error, model energy, size of eta."""
    Hk = chain(k)
    w, V = eigh(Hk)
    E, psi = w[1], V[:, 1]
    chi = chi_from_q(Hk, 1, mesh)
    eta = solve(q_matrix(Hk, mesh)[1:, 1:], psi[1:])
    model = variational(Hk, chi)[0][0]
    q = q_number(E, mesh)
    wave_error = norm(psi - chi @ psi[:1])
    rayleigh = q**2 * eta @ (Hk[1:, 1:] - E * np.eye(2)) @ eta
    rayleigh /= norm(chi @ psi[:1])**2
    assert abs(wave_error - abs(q) * norm(eta)) < 1e-12
    assert abs(model - E - rayleigh) < 1e-12
    return E, q, wave_error, model, norm(eta)


meshes = {0: (0.0,), 1: (-0.5, 0.5), 2: (-0.6, 0.0, 0.6)}
print("Chain parameters (eV):")
print(f"  e_a={e_a}, e_s={e_s}, e_p={e_p}, t_as={t_as}, t_ap={t_ap}")
print(f"  t_ss={t_ss}, t_pp={t_pp}, t_sp={t_sp}")
for N, mesh in meshes.items():
    print(f"mesh N={N} (eV): {mesh}")
print("q in eV^(N+1); wavefunction error: norm, full state normalised")
for fraction in (0.0, 0.25, 0.75, 1.0):
    k = fraction * np.pi
    print(f"k = {fraction:.2f} pi: exact band energy {band(k):.6f} eV")
    for N, mesh in meshes.items():
        E, q, we, model, size = downfold(k, mesh)
        print(f"  N={N}: q={q:+.5f}, |eta|={size:.3e}, "
              f"wf err={we:.3e}, E err={model - E:+.3e} eV")

# hand-checkable case: the even orbital decouples at the zone boundary
Hk = chain(np.pi)
w, V = eigh(Hk)
print("k = pi, active-odd block:")
print(f"  H_pp={Hk[2, 2]:.3f} eV, H_pa={Hk[2, 0]:.3f} eV, "
      f"exact u_p/v={V[2, 1] / V[0, 1]:.6f}")
for N, mesh in meshes.items():
    qk = q_matrix(Hk, mesh)
    X = chi_from_q(Hk, 1, mesh)[2, 0]
    model = downfold(np.pi, mesh)[3]
    print(f"  N={N}: q(H)_pp={qk[2, 2]:.4f}, q(H)_pa={qk[2, 0]:.4f} "
          f"eV^{N + 1}, X_p={X:.6f}, E={model:.6f} eV")

# the band is reproduced where it crosses a mesh energy
k_cross = brentq(lambda k: band(k) - 0.5, 0.0, np.pi, xtol=1e-14)
E, q, we, model, _ = downfold(k_cross, meshes[1])
assert we < 1e-11 and abs(model - E) < 1e-12
print(f"band crosses 0.5 eV at k = {k_cross / np.pi:.5f} pi; "
      f"N=1 errors vanish to rounding")

# whole zone: largest errors and hoppings of the one-band model
nk = 64
ks = 2 * np.pi * np.arange(nk) / nk
exact = np.array([band(k) for k in ks])
print(f"band range on {nk} k points: {exact.min():.4f} to "
      f"{exact.max():.4f} eV")


def hoppings(energies):
    return [np.mean(energies * np.cos(m * ks)) for m in range(4)]


print("hoppings t0..t3 (eV), full band: "
      + " ".join(f"{t:+.6f}" for t in hoppings(exact)))
largest = []
for N, mesh in meshes.items():
    data = np.array([downfold(k, mesh) for k in ks])
    largest.append(np.max(abs(data[:, 3] - exact)))
    print(f"N={N}: largest wf err {data[:, 2].max():.3e}, "
          f"largest E err {largest[-1]:.3e} eV")
    print("  t0..t3 (eV): "
          + " ".join(f"{t:+.6f}" for t in hoppings(data[:, 3])))
assert largest[0] > largest[1] > largest[2]

print("every check passed")
```

Output:

```
Test matrix: 8 orbitals, 2 active, arbitrary energy units
mesh point on eigenvalue, N=1: |phi-chi| = 0.0209
  same difference acting on the solution < 1e-11: True
N=0: power of mesh size, wavefunction 1.01, eigenvalue 2.11
N=1: power of mesh size, wavefunction 2.00, eigenvalue 3.98
N=2: power of mesh size, wavefunction 3.04, eigenvalue 6.13
Chain parameters (eV):
  e_a=0.0, e_s=5.0, e_p=-4.0, t_as=1.0, t_ap=1.0
  t_ss=-0.5, t_pp=0.5, t_sp=0.5
mesh N=0 (eV): (0.0,)
mesh N=1 (eV): (-0.5, 0.5)
mesh N=2 (eV): (-0.6, 0.0, 0.6)
q in eV^(N+1); wavefunction error: norm, full state normalised
k = 0.00 pi: exact band energy -0.828427 eV
  N=0: q=-0.82843, |eta|=9.567e-02, wf err=7.926e-02, E err=+2.843e-02 eV
  N=1: q=+0.43629, |eta|=1.938e-02, wf err=8.454e-03, E err=+3.473e-04 eV
  N=2: q=-0.27031, |eta|=4.047e-03, wf err=1.094e-03, E err=+5.773e-06 eV
k = 0.25 pi: exact band energy -0.607487 eV
  N=0: q=-0.60749, |eta|=9.982e-02, wf err=6.064e-02, E err=+8.264e-03 eV
  N=1: q=+0.11904, |eta|=2.526e-02, wf err=3.007e-03, E err=+5.561e-06 eV
  N=2: q=-0.00549, |eta|=5.980e-03, wf err=3.284e-05, E err=-7.835e-10 eV
k = 0.75 pi: exact band energy 0.465885 eV
  N=0: q=+0.46588, |eta|=7.273e-02, wf err=3.388e-02, E err=-4.226e-03 eV
  N=1: q=-0.03295, |eta|=1.390e-02, wf err=4.582e-04, E err=-7.788e-07 eV
  N=2: q=-0.06660, |eta|=2.485e-03, wf err=1.655e-04, E err=-1.150e-07 eV
k = 1.00 pi: exact band energy 0.701562 eV
  N=0: q=+0.70156, |eta|=6.620e-02, wf err=4.644e-02, E err=-1.191e-02 eV
  N=1: q=+0.24219, |eta|=1.151e-02, wf err=2.788e-03, E err=-4.441e-05 eV
  N=2: q=+0.09274, |eta|=2.028e-03, wf err=1.881e-04, E err=-2.017e-07 eV
k = pi, active-odd block:
  H_pp=-5.000 eV, H_pa=2.000 eV, exact u_p/v=0.350781
  N=0: q(H)_pp=-5.0000, q(H)_pa=2.0000 eV^1, X_p=0.400000, E=0.689655 eV
  N=1: q(H)_pp=28.7500, q(H)_pa=-10.0000 eV^2, X_p=0.347826, E=0.701518 eV
  N=2: q(H)_pp=-163.2000, q(H)_pa=57.2800 eV^3, X_p=0.350980, E=0.701562 eV
band crosses 0.5 eV at k = 0.76995 pi; N=1 errors vanish to rounding
band range on 64 k points: -0.8284 to 0.7016 eV
hoppings t0..t3 (eV), full band: -0.071323 -0.380987 +0.004239 -0.001410
N=0: largest wf err 7.926e-02, largest E err 2.843e-02 eV
  t0..t3 (eV): -0.068262 -0.373748 +0.006273 +0.001279
N=1: largest wf err 8.466e-03, largest E err 3.473e-04 eV
  t0..t3 (eV): -0.071294 -0.380940 +0.004276 -0.001380
N=2: largest wf err 1.120e-03, largest E err 5.773e-06 eV
  t0..t3 (eV): -0.071323 -0.380986 +0.004239 -0.001409
every check passed
```
